# Why negative electron affinity does not forbid dissociative electron attachment: test program

```python
"""
Result under test: a molecule with negative electron affinity can capture an
electron of positive kinetic energy into a temporary anion, and a fraction
    P = exp(-integral Gamma(x) dx / (hbar v(x)))
of these anions reaches the curve crossing, where electron loss closes and the
bond breaks.  The energy-integrated reaction probability is 2 pi <Gamma> P_mean.
Symbols: x = bond stretch from equilibrium, Gamma = electron-loss width,
v = speed of the separating fragments, S = dissociation amplitude,
sigma = (pi/k^2)|S|^2, k = wavenumber of the incoming electron.
Units inside the program: eV, angstrom, fs.  Energy zero: neutral minimum.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, trapezoid
from scipy.linalg import eigh_tridiagonal, solve_banded
from scipy.optimize import brentq
from scipy.special import spherical_jn, spherical_yn

HBAR = sc.hbar / sc.e * 1e15
MASS_UNIT = 1e10 / sc.e                      # kg -> eV fs^2 / angstrom^2
ELECTRON = HBAR**2 / (2 * sc.m_e * MASS_UNIT)  # hbar^2/2m, eV angstrom^2

# Rough round model parameters
well_depth = 3.8            # neutral bond, eV
morse_a = 1.8               # 1/angstrom
halogen_affinity = 3.6      # eV
attachment_energy = 2.0     # anion minus neutral at equilibrium, eV
beta = 2.0                  # decay of anion repulsion, 1/angstrom
mass_u = 15.0
mu = mass_u * sc.atomic_mass * MASS_UNIT
well_radius = 1.2           # electronic d-wave well, angstrom
limit = well_depth - halogen_affinity
repulsion = attachment_energy - limit

# ---------- 1. Electronic resonance of a d-wave well ----------
def regular(z):
    f2, f1 = z * spherical_jn(2, z), z * spherical_jn(1, z)
    return f2, f1 - 2 * f2 / z

def irregular(z):
    f2, f1 = -z * spherical_yn(2, z), -z * spherical_yn(1, z)
    return f2, f1 - 2 * f2 / z

def inner_slope(energy, depth):
    q = np.sqrt((energy + depth) / ELECTRON)
    f, df = regular(q * well_radius)
    return q * df / f

def mismatch(energy, depth):
    k = np.sqrt(energy / ELECTRON)
    s, ds = regular(k * well_radius)
    c, dc = irregular(k * well_radius)
    return inner_slope(energy, depth) - k * (ds - 1j * dc) / (s - 1j * c)

def find_pole(depth, guess):
    e0, e1 = complex(guess), complex(guess) * (1.01 - 0.001j)
    f0, f1 = mismatch(e0, depth), mismatch(e1, depth)
    for _ in range(60):
        if f1 == f0:
            break
        e2 = e1 - f1 * (e1 - e0) / (f1 - f0)
        e0, f0, e1 = e1, f1, e2
        f1 = mismatch(e1, depth)
        if abs(e1 - e0) < 1e-13:
            break
    assert abs(f1) < 1e-8
    return e1

# A d state becomes bound when the first zero of j1 fits the well.
zero_j1 = brentq(lambda z: spherical_jn(1, z), 4.0, 5.0)
critical_depth = ELECTRON * (zero_j1 / well_radius)**2
depths = critical_depth - np.linspace(0.05, 6.0, 239)
poles, guess = [], 0.03
for depth in depths:
    guess = find_pole(depth, guess)
    poles.append(guess)
poles = np.array(poles)
resonant_depth = np.interp(attachment_energy, poles.real, depths)
pole = find_pole(resonant_depth, attachment_energy - 0.13j)
width0 = -2 * pole.imag
assert abs(pole.real - attachment_energy) < 1e-3 and width0 > 0
exponent = (np.log(poles[2].imag / poles[0].imag)
            / np.log(poles[2].real / poles[0].real))
assert abs(exponent - 2.5) < 0.05

def lowest_d_level(depth):
    h = 0.01
    r = h * np.arange(1, 3000)
    c = ELECTRON / h**2
    diagonal = 2 * c + 6 * ELECTRON / r**2 - depth * (r < well_radius)
    return eigh_tridiagonal(diagonal, -c * np.ones(r.size - 1),
                            select="i", select_range=(0, 0))[0][0]

box_level = lowest_d_level(resonant_depth)
assert box_level > 0                         # no bound d state
assert lowest_d_level(critical_depth + 3) < 0  # control: deeper well binds

scan = np.linspace(0.5, 4.0, 3501)
k_scan = np.sqrt(scan / ELECTRON)
s, ds = regular(k_scan * well_radius)
c, dc = irregular(k_scan * well_radius)
slope = inner_slope(scan, resonant_depth)
phase = np.unwrap(np.arctan2(k_scan * ds - slope * s,
                             slope * c - k_scan * dc), period=np.pi)
delay = 2 * HBAR * np.gradient(phase, scan)
# A finite width makes the peak delay differ slightly from the narrow limit.
assert abs(delay.max() / (4 * HBAR / width0) - 1) < 0.15
assert abs(scan[delay.argmax()] - attachment_energy) < 0.15

# ---------- 2. Decay into a discretized continuum ----------
def discrete_survival(level, times):
    spacing = 0.01
    continuum = spacing * (np.arange(400) + 0.5)
    matrix = np.diag(np.append(level, continuum))
    matrix[0, 1:] = matrix[1:, 0] = np.sqrt(width0 * spacing / (2 * np.pi))
    values, vectors = np.linalg.eigh(matrix)
    phases = np.exp(-1j * np.outer(times, values) / HBAR)
    return abs(phases @ vectors[0]**2)**2

early, late, final = discrete_survival(2.0, np.array([4.0, 8.0, 50.0]))
measured_width = HBAR * np.log(early / late) / 4.0
closed_survival = discrete_survival(-0.5, np.array([50.0]))[0]
assert abs(measured_width / width0 - 1) < 0.05   # finite band edges
assert final < 1e-3 and closed_survival > 0.8

# ---------- 3. Nuclear curves and the race to the crossing ----------
def neutral(x):
    return well_depth * (1 - np.exp(-morse_a * x))**2

def anion(x):
    return limit + repulsion * np.exp(-beta * x)

def width_law(energy):
    return width0 * (np.maximum(energy, 0) / attachment_energy)**2.5

def width_at(x):
    return width_law(anion(x) - neutral(x))

crossing = brentq(lambda x: anion(x) - neutral(x), 0.05, 1.5)

def path_integral(weight):
    def integrand(root):
        x = root**2
        speed = np.sqrt(2 * (anion(0.0) - anion(x)) / mu)
        return weight(x) * 2 * root / speed
    return quad(integrand, 0, np.sqrt(crossing), epsabs=1e-9)[0]

crossing_time = path_integral(lambda x: 1.0)
loss_exponent = path_integral(width_at) / HBAR
rest_survival = np.exp(-loss_exponent)
constant_width_survival = np.exp(-width0 * crossing_time / HBAR)

def trajectory_exponents(x, p, dt=0.05, steps=1200):
    x, p = np.array(x, float), np.array(p, float)
    total = np.zeros_like(x)
    rate = width_at(x) / HBAR
    force = beta * (anion(x) - limit)
    for _ in range(steps):
        p = p + 0.5 * dt * force
        x = x + dt * p / mu
        force = beta * (anion(x) - limit)
        p = p + 0.5 * dt * force
        new_rate = width_at(x) / HBAR
        total += 0.5 * dt * (rate + new_rate)
        rate = new_rate
    return total

assert abs(trajectory_exponents([0.0], [0.0])[0] / loss_exponent - 1) < 2e-3

# Quantum packet: analytic Morse ground state times the capture amplitude
points, length = 1024, 6.0
grid = -0.8 + length / points * np.arange(points)
dx = length / points
lam = np.sqrt(2 * mu * well_depth) / (morse_a * HBAR)
z = 2 * lam * np.exp(-morse_a * grid)
log_state = -z / 2 + (lam - 0.5) * np.log(z)
ground = np.exp(log_state - log_state.max())
ground /= np.sqrt(np.sum(ground**2) * dx)
packet0 = np.sqrt(width_at(grid) / (2 * np.pi)) * ground
norm0 = np.sum(packet0**2) * dx
mean_width = 2 * np.pi * norm0
wavenumber = 2 * np.pi * np.fft.fftfreq(points, dx)

def quantum_survival(scale, dt=0.02, steps=3000):
    potential = anion(grid) - 0.5j * scale * width_at(grid)
    half = np.exp(-0.5j * dt * potential / HBAR)
    kinetic = np.exp(-0.5j * dt * HBAR * wavenumber**2 / mu)
    psi = packet0.astype(complex)
    for step in range(steps):
        psi = half * np.fft.ifft(kinetic * np.fft.fft(half * psi))
        if step == steps - 501:
            before = np.sum(abs(psi)**2) * dx
    after = np.sum(abs(psi)**2) * dx
    assert abs(after / before - 1) < 2e-3    # electron loss has ended
    return after / norm0

density = packet0**2 * dx / norm0
mean_x = np.sum(grid * density)
sigma_x = np.sqrt(np.sum((grid - mean_x)**2 * density))
power = abs(np.fft.fft(packet0))**2
sigma_p = HBAR * np.sqrt(np.sum(wavenumber**2 * power) / power.sum())
nodes, weights = np.polynomial.hermite.hermgauss(20)
start_x, start_p = np.meshgrid(mean_x + np.sqrt(2) * sigma_x * nodes,
                               np.sqrt(2) * sigma_p * nodes, indexing="ij")
exponents = trajectory_exponents(start_x, start_p)
joint = np.outer(weights, weights) / np.pi
packet_survival = quantum_survival(1.0)
classical_survival = np.sum(joint * np.exp(-exponents))
half_width_survival = quantum_survival(0.5)
half_width_classical = np.sum(joint * np.exp(-0.5 * exponents))
# Gaussian sampling omits the small skewness and higher quantum corrections.
assert abs(classical_survival / packet_survival - 1) < 0.08
assert abs(half_width_classical / half_width_survival - 1) < 0.08

# ---------- 4. Stationary dissociation probability ----------
h = 0.001
y = -0.6 + h * np.arange(4000)
hop = HBAR**2 / (2 * mu * h**2)
levels, states = eigh_tridiagonal(2 * hop + neutral(y),
                                  -hop * np.ones(y.size - 1),
                                  select="i", select_range=(0, 55))
zero_point = levels[0]
omega = HBAR * morse_a * np.sqrt(2 * well_depth / mu)
assert abs(zero_point - (omega / 2 - omega**2 / (16 * well_depth))) < 1e-4
assert limit > zero_point      # even the separated anion lies above the neutral

def outgoing_solve(energy, potential, rhs):
    angle = np.arccos(1 - (energy - potential[-1].real) / (2 * hop))
    bands = np.full((3, y.size), hop, dtype=complex)
    bands[1] = energy - potential - 2 * hop
    bands[1, -1] += hop * np.exp(1j * angle)
    return solve_banded((1, 1), bands, rhs), angle

def reaction_probability(wave, angle):
    flux = HBAR / (mu * h) * abs(wave[-1])**2 * np.sin(angle)
    return 2 * np.pi * HBAR * flux

def local_spectrum(energies, curve, width, vibration=0):
    source = np.sqrt(width / (2 * np.pi)) * states[:, vibration] / np.sqrt(h)
    potential = curve - 0.5j * width
    return np.array([reaction_probability(*outgoing_solve(e, potential, source))
                     for e in energies])

def cross_section(energies, probability):
    return np.pi * ELECTRON / (energies - zero_point) * probability

total_energy = np.linspace(0.3, 4.0, 186)
curve, width_y = anion(y), width_at(y)
probability = local_spectrum(total_energy, curve, width_y)
integrated = trapezoid(probability, total_energy)
sum_rule = 2 * np.pi * mean_width * packet_survival
assert abs(integrated / sum_rule - 1) < 0.02
sigma = cross_section(total_energy, probability)
peak = sigma.argmax()
peak_cm2 = sigma[peak] * 1e-16

# ---------- 5. Nonlocal width and conservation of probability ----------
def nonlocal_probability(energy):
    widths = width_law(energy - levels)
    source = np.sqrt(widths[0] / (2 * np.pi)) * states[:, 0] / np.sqrt(h)
    solved, angle = outgoing_solve(energy, curve.astype(complex),
                                   np.column_stack([source, states]))
    free, response = solved[:, 0], solved[:, 1:]
    loss = 0.5j * widths
    small = np.eye(levels.size) + loss[:, None] * (states.T @ response)
    wave = free - response @ np.linalg.solve(small, loss * (states.T @ free))
    amplitudes = -1j * np.sqrt(2 * np.pi * widths) * np.sqrt(h) * (states.T @ wave)
    amplitudes[0] += 1
    broken = reaction_probability(wave, angle)
    return broken, np.sum(abs(amplitudes)**2) + broken

coarse = np.linspace(0.4, 3.0, 53)
nonlocal_data = np.array([nonlocal_probability(e) for e in coarse])
balance_error = abs(nonlocal_data[:, 1] - 1).max()
assert balance_error < 1e-6
local_coarse = np.interp(coarse, total_energy, probability)
nonlocal_factor = (trapezoid(nonlocal_data[:, 0], coarse)
                   / trapezoid(local_coarse, coarse))
assert 0.5 < nonlocal_factor < 2

# ---------- 6. Size of neglected effects ----------
temperature = 300.0
thermal = np.exp(-(levels[:3] - zero_point) * sc.e / (sc.k * temperature))
thermal /= thermal.sum()
yields = [integrated] + [trapezoid(local_spectrum(total_energy, curve, width_y, v),
                                  total_energy) for v in (1, 2)]
thermal_factor = np.dot(thermal, yields) / integrated

pole_width = np.interp(np.maximum(curve - neutral(y), 0),
                       np.append(0, poles.real), np.append(0, -2 * poles.imag))
pole_factor = trapezoid(local_spectrum(total_energy, curve, pole_width),
                        total_energy) / integrated

ion_radius, permittivity = 4.0, 2.4
polarization = (sc.e / (8 * np.pi * sc.epsilon_0 * ion_radius * 1e-10)
                * (1 - 1 / permittivity))
film_attachment = attachment_energy - polarization
assert film_attachment > 0
film_curve = curve - polarization
film_energy = np.linspace(0.1, 3.0, 291)
film_probability = local_spectrum(film_energy, film_curve,
                                  width_law(film_curve - neutral(y)))
film_sigma = cross_section(film_energy, film_probability)
film_peak = film_sigma.argmax()
film_cm2 = film_sigma[film_peak] * 1e-16
assert film_cm2 > peak_cm2
bond_density = 3.0          # bonds per nm^3, rough

def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())

show("Neutral well depth", well_depth, "eV")
show("Morse range parameter", morse_a, "1/angstrom")
show("Halogen electron affinity", halogen_affinity, "eV")
show("Vertical attachment energy", attachment_energy, "eV")
show("Anion repulsion decay", beta, "1/angstrom")
show("Anion repulsion amplitude", repulsion, "eV")
show("Reduced mass", mass_u, "u")
show("Separated-anion limit", limit, "eV")
show("Zero-point energy", zero_point, "eV")
show("Dissociation threshold for the electron", limit - zero_point, "eV")
show("Electronic well radius", well_radius, "angstrom")
show("Electronic well depth", resonant_depth, "eV")
show("Depth needed to bind a d state", critical_depth, "eV")
show("Lowest d level in the test box", box_level, "eV")
show("Resonance width at equilibrium", width0, "eV")
show("Initial lifetime", HBAR / width0, "fs")
show("Peak time delay", delay.max(), "fs")
show("Narrow-resonance time delay", 4 * HBAR / width0, "fs")
show("Threshold exponent from poles", exponent)
show("Width from discretized continuum", measured_width, "eV")
show("Below-threshold survival at 50 fs", closed_survival)
show("Stretch at crossing", crossing, "angstrom")
show("Time to crossing from rest", crossing_time, "fs")
show("Loss exponent from rest", loss_exponent)
show("Survival from rest", rest_survival)
show("Survival if width stayed constant", constant_width_survival)
show("Mean capture width", mean_width, "eV")
show("Quantum packet survival", packet_survival)
show("Classical sampled survival", classical_survival)
show("Quantum survival at half width", half_width_survival)
show("Classical survival at half width", half_width_classical)
show("Integrated reaction probability", integrated, "eV")
show("Sum-rule value", sum_rule, "eV")
show("Electron energy at peak cross section", total_energy[peak] - zero_point, "eV")
show("Reaction probability at that energy", probability[peak])
show("Peak dissociation cross section", peak_cm2, "cm2")
show("Fluence breaking 1-1/e of bonds", sc.e * 1e6 / peak_cm2, "uC/cm2")
show("Assumed bond density", bond_density, "1/nm3")
show("Path length at peak", 1 / (bond_density * peak_cm2 * 1e14), "nm")
print(f"Largest probability-balance error: {balance_error:.1e}")
show("Nonlocal/local integrated yield", nonlocal_factor)
show("Temperature", temperature, "K")
show("Thermal/cold integrated yield", thermal_factor)
show("Pole-width/power-law integrated yield", pole_factor)
show("Born radius", ion_radius, "angstrom")
show("Optical relative permittivity", permittivity)
show("Polarization lowering", polarization, "eV")
show("Attachment energy in film", film_attachment, "eV")
show("Separated-anion limit in film", limit - polarization, "eV")
show("Film peak electron energy", film_energy[film_peak] - zero_point, "eV")
show("Film reaction probability at peak", film_probability[film_peak])
show("Film peak cross section", film_cm2, "cm2")
show("Film/gas peak cross-section ratio", film_cm2 / peak_cm2)
show("Film fluence breaking 1-1/e of bonds", sc.e * 1e6 / film_cm2, "uC/cm2")
show("Film path length at peak", 1 / (bond_density * film_cm2 * 1e14), "nm")
print("verified")
```

It prints:

```
Neutral well depth: 3.8 eV
Morse range parameter: 1.8 1/angstrom
Halogen electron affinity: 3.6 eV
Vertical attachment energy: 2 eV
Anion repulsion decay: 2 1/angstrom
Anion repulsion amplitude: 1.8 eV
Reduced mass: 15 u
Separated-anion limit: 0.2 eV
Zero-point energy: 0.04131 eV
Dissociation threshold for the electron: 0.1587 eV
Electronic well radius: 1.2 angstrom
Electronic well depth: 49.81 eV
Depth needed to bind a d state: 53.42 eV
Lowest d level in the test box: 0.1406 eV
Resonance width at equilibrium: 0.2558 eV
Initial lifetime: 2.573 fs
Peak time delay: 10.23 fs
Narrow-resonance time delay: 10.29 fs
Threshold exponent from poles: 2.491
Width from discretized continuum: 0.2677 eV
Below-threshold survival at 50 fs: 0.8877
Stretch at crossing: 0.4015 angstrom
Time to crossing from rest: 19.89 fs
Loss exponent from rest: 3.85
Survival from rest: 0.02129
Survival if width stayed constant: 0.0004391
Mean capture width: 0.2487 eV
Quantum packet survival: 0.0327
Classical sampled survival: 0.0328
Quantum survival at half width: 0.1575
Classical survival at half width: 0.1574
Integrated reaction probability: 0.05107 eV
Sum-rule value: 0.0511 eV
Electron energy at peak cross section: 1.879 eV
Reaction probability at that energy: 0.1264
Peak dissociation cross section: 8.053e-17 cm2
Fluence breaking 1-1/e of bonds: 1990 uC/cm2
Assumed bond density: 3 1/nm3
Path length at peak: 41.39 nm
Largest probability-balance error: 6.9e-14
Nonlocal/local integrated yield: 0.9983
Temperature: 300 K
Thermal/cold integrated yield: 1.026
Pole-width/power-law integrated yield: 0.8907
Born radius: 4 angstrom
Optical relative permittivity: 2.4
Polarization lowering: 1.05 eV
Attachment energy in film: 0.95 eV
Separated-anion limit in film: -0.85 eV
Film peak electron energy: 0.9287 eV
Film reaction probability at peak: 0.3978
Film peak cross section: 5.127e-16 cm2
Film/gas peak cross-section ratio: 6.367
Film fluence breaking 1-1/e of bonds: 312.5 uC/cm2
Film path length at peak: 6.501 nm
verified
```
